\section*{The frequency--temperature window of interface-trap energies}

A conductance peak of a metal--oxide--semiconductor capacitor reports on interface traps near one energy. The derivation below finds that energy from the peak frequency, and then the energy interval that a given frequency range can reach at a given temperature.

\subsection*{Premises and conventions}

\begin{itemize}
\item The semiconductor is n-type and its surface is depleted. Traps exchange electrons with the conduction band; hole capture and emission are left out.
\item The density of traps per area and energy, $D$, and the capture cross section $\sigma$ are constant over the energies that contribute. The surface potential is uniform over the gate area.
\item No steady current flows, so the dc state is in equilibrium with Fermi level $E_F$. All energies are taken at the surface, and $E_c$ is the conduction-band edge there.
\item Surface electrons are nondegenerate: $n_s=N_c\,e^{-(E_c-E_F)/kT}$. The trap degeneracy factor is 1.
\item The signal varies as $e^{+j\omega t}$ with $\omega=2\pi\nu$. The surface potential changes by $\delta\psi$, with $q|\delta\psi|\ll kT$, where $q>0$ is the elementary charge. The electron quasi-Fermi level stays flat up to the surface.
\item The oxide capacitance and series resistance have been removed from the measured admittance. What remains is the trap admittance in parallel with a lossless depletion capacitance.
\end{itemize}

\subsection*{Step 1: response of one trap}

Let $f$ be the occupancy of a trap at energy $E$. With the capture coefficient $c=\sigma v_{\mathrm{th}}$, where $v_{\mathrm{th}}$ is the thermal speed, and the emission rate $e_n$,
\begin{equation}
\frac{df}{dt}=c\,n_s(1-f)-e_n f .
\end{equation}
In equilibrium capture balances emission, and $f$ equals the Fermi function $f_0=[1+e^{(E-E_F)/kT}]^{-1}$. Therefore
\begin{equation}
e_n=c\,n_s\frac{1-f_0}{f_0}=c\,n_s\,e^{(E-E_F)/kT}=c\,N_c\,e^{-(E_c-E)/kT}\equiv c\,n_1 .
\end{equation}
The trap is fixed relative to the surface band edge, so $n_1$ does not change with the signal. To first order the rate equation becomes
\begin{equation}
j\omega\,\delta f=c(1-f_0)\,\delta n_s-c(n_s+n_1)\,\delta f .
\end{equation}
The equilibrium condition gives $n_s+n_1=n_s/f_0$. Since the quasi-Fermi level is flat, $\delta n_s/n_s=q\,\delta\psi/kT$. Defining
\begin{equation}
\tau=\frac{1}{\sigma v_{\mathrm{th}}n_s}
\end{equation}
and solving for $\delta f$ yields
\begin{equation}
\delta f=\frac{f_0(1-f_0)}{1+j\omega f_0\tau}\,\frac{q\,\delta\psi}{kT}.
\end{equation}

\subsection*{Step 2: admittance of the trap continuum}

The trapped electron number per area changes by $\int D\,\delta f\,dE$. Charging these traps requires the admittance per area
\begin{equation}
Y=\frac{j\omega q}{\delta\psi}\int D\,\delta f\,dE
 =j\omega q^2D\int\frac{f_0(1-f_0)}{1+j\omega f_0\tau}\,\frac{dE}{kT}.
\end{equation}
Because $df_0/dE=-f_0(1-f_0)/kT$, the energy integral becomes an integral over occupancy. With $D$ constant, its limits are extended to 0 and 1:
\begin{equation}
Y=j\omega q^2D\int_0^1\frac{df}{1+j\omega\tau f}
 =\frac{q^2D}{\tau}\ln(1+j\omega\tau).
\end{equation}
The real part of the logarithm is $\tfrac12\ln(1+\omega^2\tau^2)$. The parallel conductance $G_p=\mathrm{Re}\,Y$ therefore obeys
\begin{equation}
\frac{G_p}{\omega}=q^2D\,\frac{\ln(1+x^2)}{2x},\qquad x=\omega\tau .
\end{equation}

\subsection*{Step 3: position of the peak}

At fixed gate bias and temperature, $\tau$ is fixed and $\omega$ is swept. Setting the derivative of $G_p/\omega$ to zero gives
\begin{equation}
\frac{2x^2}{1+x^2}=\ln(1+x^2).
\end{equation}
To count the solutions, put $u=x^2$ and $H(u)=2u/(1+u)-\ln(1+u)$. Then $H(0)=0$ and $H'(u)=(1-u)/(1+u)^2$. Thus $H$ rises until $u=1$, then falls without bound, and has one positive zero. The derivative of $G_p/\omega$ has the sign of $H$, so this zero is the maximum. Numerically,
\begin{equation}
\omega_p\tau=x_m,\qquad x_m=1.980.
\end{equation}

\subsection*{Step 4: which traps produce the peak}

The real part of the integrand in Step 2, taken with the prefactor $j$, shows how strongly each energy contributes to $G_p/\omega$. Per unit energy, this weight is proportional to
\begin{equation}
w=\frac{f_0^2(1-f_0)}{1+x_m^2f_0^2}.
\end{equation}
Setting $dw/df_0=0$ and removing common factors leaves
\begin{equation}
3f_0+x_m^2f_0^3=2 .
\end{equation}
The left side increases with $f_0$, so there is one root, $f_0=0.5016$. It corresponds to $E-E_F=kT\ln[(1-f_0)/f_0]$, whose magnitude is below one hundredth of $kT$. The peak can therefore be assigned to $E=E_F$.

At that energy $n_s=n_1$, and the time constant reads
\begin{equation}
\tau=\frac{e^{(E_c-E)/kT}}{\sigma v_{\mathrm{th}}N_c}.
\end{equation}
Inserting $\tau=x_m/\omega_p$ and taking the logarithm gives the probed depth below the band edge:
\begin{equation}
E_c-E=kT\ln\frac{x_m\,\sigma v_{\mathrm{th}}N_c}{\omega_p}.
\end{equation}

\subsection*{Step 5: the window and its uncertainty}

Let the instrument cover $\nu_{\min}\le\nu\le\nu_{\max}$. The depth falls as the peak frequency rises, so the two ends of the window are
\begin{equation}
\Delta_{\mathrm{lo}}=kT\ln\frac{x_m\sigma v_{\mathrm{th}}N_c}{2\pi\nu_{\max}},\qquad
\Delta_{\mathrm{hi}}=kT\ln\frac{x_m\sigma v_{\mathrm{th}}N_c}{2\pi\nu_{\min}} .
\end{equation}
Subtraction removes every trap and band parameter:
\begin{equation}
\Delta_{\mathrm{hi}}-\Delta_{\mathrm{lo}}=kT\ln\frac{\nu_{\max}}{\nu_{\min}} .
\end{equation}
If the cross section used in the analysis is $r$ times the true one, each assigned depth changes by
\begin{equation}
\delta(E_c-E)=kT\ln r .
\end{equation}
For $r>1$ the traps are placed too deep. The window moves as a whole and keeps its width.

\subsection*{Step 6: moving the window with temperature}

Take parabolic bands with temperature-independent masses, and define
\begin{equation}
N_c=2\left(\frac{2\pi m_NkT}{h^2}\right)^{3/2},\qquad
v_{\mathrm{th}}=\sqrt{\frac{8kT}{\pi m_v}} .
\end{equation}
Here $m_N$ is the density-of-states mass including all valleys, and $m_v$ is the mass that sets the thermal speed. The product $v_{\mathrm{th}}N_c$ scales as $T^2$. For $\sigma$ independent of temperature and a fixed peak frequency,
\begin{equation}
\frac{d(E_c-E)}{dT}=k\left[\ln\frac{x_m\sigma v_{\mathrm{th}}N_c}{\omega_p}+2\right].
\end{equation}
This is positive whenever the probed depth is positive, so heating moves the window away from the conduction band.

A second temperature $T_2=\theta T$ gives a window that just touches the first when its shallow end equals the deep end at $T$. Using the $T^2$ scaling, this condition is
\begin{equation}
\theta\left(\frac{\Delta_{\mathrm{lo}}}{kT}+2\ln\theta\right)=\frac{\Delta_{\mathrm{hi}}}{kT}.
\end{equation}
For any second temperature between $T$ and $T_2$, the windows overlap and leave no energy gap.

\subsection*{Numerical illustration: a germanium capacitor at 80 K}

Consider a model n-type Ge capacitor at 80 K, measured from 0.1 kHz to 1000 kHz. The assumed parameters are $\sigma=0.01$ nm$^2$, $m_N=0.5\,m_e$ and $m_v=0.1\,m_e$, where $m_e$ is the free-electron mass. The bulk electron density is assumed to exceed $n_s$ at every bias used, so that the surface is depleted.

The thermal energy is $kT=6.89$ meV. The mass formulas give $v_{\mathrm{th}}=176$ km/s and $\sigma v_{\mathrm{th}}N_c=2.15$ ns$^{-1}$. The window ends are then
\begin{equation}
\Delta_{\mathrm{lo}}=44.9\ \mathrm{meV},\qquad
\Delta_{\mathrm{hi}}=108\ \mathrm{meV}.
\end{equation}
At the shallow end, the nondegenerate formula for $n_s$ differs from the Fermi--Dirac integral by 0.052 percent, which supports the premise.

The width is 63.5 meV. The compiled band gap of Ge is 0.66 eV at 300 K (Wing 2021), and the width at 80 K equals 9.62 percent of that 300 K value.

If the cross section is overestimated by a factor of 10, every assigned depth is too large by 15.9 meV. This shift is 25.0 percent of the window width.

For the same model, the touching condition gives $\theta=1.99$, or $T_2=159$ K. Measurements at 80 K and 159 K together cover depths from 44.9 meV to 235 meV without a gap.